\section*{How Often Two Polymorph Free-Energy Curves Can Cross at Constant Pressure, part 1}

(Sections cited here and not found follow in the second part.)

\section{The bound and its conditions}

Let $A$ and $B$ be two polymorphs of the same composition, held at the same constant pressure, and let $\Delta X=X_B-X_A$ for any quantity $X$ per formula unit. If $\Delta C_P(T)$ has one strict sign at all $T>0$, the Gibbs free-energy curves meet at no more than two temperatures:
\begin{equation}
\Delta C_P(T)\ \text{of one strict sign for } T>0
\quad\Longrightarrow\quad
\Delta G(T)=0\ \text{at most twice}.
\label{eq:claim}
\end{equation}
If in addition both polymorphs lose all their entropy as $T\to0$, so that $\Delta S(0)=0$, the bound falls from two to one. Two crossings therefore need a residual entropy difference, or a heat-capacity difference that changes sign.

\subsection{What is assumed}

Each polymorph is followed along a single smooth branch of its free energy, whether or not that branch is the stable one. A metastable polymorph has a useful free energy as long as it lives much longer than the time its vibrations need to equilibrate. The branch has no internal phase transition; such transitions are taken up below. The heat capacities are continuous for $T>0$, and $\Delta C_P/T$ can be integrated down to $T=0$.

The last assumption holds for insulating crystals with Debye acoustic modes. The Debye model, with three modes assigned to each formula unit, gives the heat capacity
\begin{equation}
C_{\rm D}=9k_B\int_0^1 u^2\,c\!\left(\frac{u\theta_{\rm D}}{T}\right)du,
\qquad
c(x)=\frac{x^2e^x}{(e^x-1)^2},
\label{eq:debye}
\end{equation}
where $\theta_{\rm D}$ is the Debye temperature, $u$ is the mode frequency divided by its largest value, and $k_Bc(x)$ is the heat capacity of one oscillator. With $x=u\theta_{\rm D}/T$, and with the upper limit $\theta_{\rm D}/T$ replaced by infinity at low temperature,
\begin{align}
C_{\rm D}&\simeq 9k_B\left(\frac{T}{\theta_{\rm D}}\right)^3
\int_0^\infty\frac{x^4e^x}{(e^x-1)^2}\,dx \nonumber\\
&=9k_B\left(\frac{T}{\theta_{\rm D}}\right)^3
4\int_0^\infty\frac{x^3}{e^x-1}\,dx
=\frac{12\pi^4}{5}k_B\left(\frac{T}{\theta_{\rm D}}\right)^3 .
\label{eq:t3}
\end{align}
The second line follows by parts, since $e^x/(e^x-1)^2=-d(e^x-1)^{-1}/dx$ and the boundary terms vanish; the last integral is $6\sum_{n\ge1}n^{-4}=\pi^4/15$. Hence $C_{\rm D}/T$ falls as $T^2$, and its integral from zero is finite.

\subsection{Heat capacity as curvature}

For one polymorph of fixed composition, $dG=-S\,dT+V\,dP$. At constant pressure the second term is absent, so
\begin{equation}
\left(\frac{\partial G}{\partial T}\right)_P=-S .
\label{eq:slope}
\end{equation}
The enthalpy is $H=G+TS$. Its change at constant pressure is $dH=-S\,dT+T\,dS+S\,dT=T\,dS$, which gives
\begin{equation}
C_P=\left(\frac{\partial H}{\partial T}\right)_P
=T\left(\frac{\partial S}{\partial T}\right)_P .
\label{eq:cp}
\end{equation}
Differentiating \eqref{eq:slope} once more and using \eqref{eq:cp}, then subtracting the result for $A$ from that for $B$, we obtain
\begin{equation}
\Delta G'(T)=-\Delta S(T),\qquad
\Delta G''(T)=-\frac{\Delta C_P(T)}{T},
\label{eq:curv}
\end{equation}
where a prime means $d/dT$ at constant pressure. The sign of $\Delta C_P$ thus fixes the sense in which $\Delta G$ bends. If $B$ has the larger heat capacity, $\Delta G$ is concave; if $A$ has, it is convex.

Constant pressure matters here. Along a path on which the pressure changes with temperature, $dG/dT$ contains the further term $V\,dP/dT$, and \eqref{eq:curv} no longer holds.

\subsection{Proof of the bound}

Take $\Delta C_P>0$; the other sign follows by exchanging the names $A$ and $B$. Suppose that $\Delta G$ had three zeros $T_1<T_2<T_3$. A differentiable function that vanishes at both ends of an interval has a stationary point inside it (Rolle's theorem). There would then be $\tau_1$ between $T_1$ and $T_2$, and $\tau_2$ between $T_2$ and $T_3$, with $\Delta G'(\tau_1)=\Delta G'(\tau_2)=0$. By \eqref{eq:curv} both entropy differences would vanish, and
\begin{equation}
0=\Delta S(\tau_2)-\Delta S(\tau_1)
=\int_{\tau_1}^{\tau_2}\frac{\Delta C_P(T)}{T}\,dT .
\label{eq:contradiction}
\end{equation}
The integrand is positive and $\tau_2>\tau_1$, so the integral is positive. This contradiction proves \eqref{eq:claim}.

The argument uses only the positivity of the integral over every interval. Isolated zeros of $\Delta C_P$ therefore do no harm. A whole interval with $\Delta C_P=0$ does: there $\Delta G$ is a straight line, and if that line is zero the two curves coincide over the interval. This is why the sign must be strict, or at least must not be lost over an interval.

The bound counts meetings. If $\Delta G$ touches zero at its maximum, the curves meet once without crossing.

The proof also works in a restricted window $T>T_0$. If the sign of $\Delta C_P$ is known only there, at most two crossings lie in the window, and nothing is said about lower temperatures.

\subsection{The third law lowers the bound}

Write $\Delta S_0$ and $\Delta H_0$ for the limits of $\Delta S$ and $\Delta H$ at $T=0$. Integrating \eqref{eq:cp} gives
\begin{equation}
\Delta S(T)=\Delta S_0+\int_0^T\frac{\Delta C_P(u)}{u}\,du .
\label{eq:entropy}
\end{equation}
Since $G=H-TS$, the value of $\Delta G$ at $T=0$ is $\Delta H_0$. Integrating $\Delta G'=-\Delta S$ from there,
\begin{align}
\Delta G(T)&=\Delta H_0-T\Delta S_0
-\int_0^T dt\int_0^t\frac{\Delta C_P(u)}{u}\,du \nonumber\\
&=\Delta H_0-T\Delta S_0
-\int_0^T\frac{T-u}{u}\,\Delta C_P(u)\,du .
\label{eq:kirchhoff}
\end{align}
The double integral covers the region $0<u<t<T$. For fixed $u$ the variable $t$ runs from $u$ to $T$, which supplies the factor $T-u$.

Suppose that both polymorphs are perfect crystals that obey the third law, so that $\Delta S_0=0$. For $\Delta C_P>0$, equation \eqref{eq:entropy} gives $\Delta S(T)>0$ at every $T>0$. Then $\Delta G'<0$, and a strictly decreasing function has at most one zero.

Whether that zero exists is decided by $\Delta H_0$. If $\Delta H_0\le0$, then $\Delta G<0$ for all $T>0$ and there is no crossing. If $\Delta H_0>0$, choose any $T_1>0$. Because $\Delta S$ increases, for $T>T_1$
\begin{equation}
\Delta G(T)\le\Delta G(T_1)-(T-T_1)\,\Delta S(T_1),
\label{eq:tangent}
\end{equation}
and the right-hand side tends to $-\infty$. The continued curves then cross exactly once. The crossing may lie above the melting point, where the continuation has no use. In physical terms, the polymorph with the larger heat capacity gathers more entropy from the start, and if it begins with the higher energy it must overtake the other in the end.

\subsection{When two crossings occur}

Keep $\Delta C_P>0$ but allow $\Delta S_0\ne0$. If $\Delta S_0>0$, $\Delta G$ still decreases throughout and the bound remains one. If $\Delta S_0<0$, there are two possibilities. Either $\Delta S$ stays negative at all temperatures, so that $\Delta G$ increases throughout and has at most one zero, or $\Delta S$ vanishes at one temperature $T_*$. In the second case $\Delta G$ rises up to $T_*$ and falls beyond it, and by the argument of \eqref{eq:tangent} it falls without limit. Its maximum follows from $\Delta G=\Delta H-T\Delta S$ with $\Delta S(T_*)=0$:
\begin{equation}
\Delta G(T_*)=\Delta H(T_*)
=\Delta H_0+\int_0^{T_*}\Delta C_P(T)\,dT .
\label{eq:peak}
\end{equation}
There are two crossings if and only if $\Delta G$ starts below zero and its maximum lies above zero. For $\Delta C_P>0$ the full set of conditions is
\begin{equation}
\Delta S_0<0,\qquad \Delta H_0<0,\qquad
\int_0^{T_*}\Delta C_P\,dT>|\Delta H_0| ,
\label{eq:two}
\end{equation}
where the existence of $T_*$ requires
$\int_0^\infty(\Delta C_P/T)\,dT>|\Delta S_0|$.

On heating, the polymorph of lower free energy is then $B$, next $A$, and then $B$ again. At the lower crossing $\Delta S<0$, so the change from $B$ to $A$ raises the entropy. At the upper crossing $\Delta S>0$, and the change from $A$ to $B$ raises it too. The sample absorbs heat at both.

When the maximum is only slightly positive, the two crossings lie close together. Expanding about $T_*$ with \eqref{eq:curv},
\begin{equation}
\Delta G(T)\simeq\Delta G(T_*)
-\frac{\Delta C_P(T_*)}{2T_*}(T-T_*)^2,
\qquad
T_\pm\simeq T_*\pm
\sqrt{\frac{2T_*\,\Delta G(T_*)}{\Delta C_P(T_*)}} .
\label{eq:merge}
\end{equation}
The separation closes as the square root of the maximum. At zero maximum the crossings merge into a tangency, and below it there is none.

\subsection{Sign changes and internal transitions}

The same reasoning covers a heat-capacity difference that changes sign $n$ times. These temperatures divide the axis into $n+1$ intervals. On each of them $\Delta S$ is strictly monotonic and vanishes at most once, so $\Delta G'$ has at most $n+1$ zeros. Between two neighbouring zeros of $\Delta G$ lies at least one zero of $\Delta G'$, hence
\begin{equation}
N_{\rm cross}\le n+2,
\qquad
N_{\rm cross}\le n+1\ \text{ if }\Delta S_0=0 .
\label{eq:general}
\end{equation}
The second bound holds because $\Delta S$ then starts from zero and moves away from it, so that the first interval contributes no zero at $T>0$.

Read backwards, \eqref{eq:general} is a diagnostic. If two polymorphs obey the third law and their curves cross twice at one pressure, their heat-capacity difference must change sign somewhere. The same holds at a single crossing if $\Delta S$ there has the sign opposite to that of $\Delta C_P$ at low temperature.

An internal first-order transition of one polymorph adds a jump to its entropy. On heating through an equilibrium transition the entropy rises. If $B$ has the transition, $\Delta S$ jumps upward, which agrees with $\Delta C_P>0$: $\Delta S$ still increases throughout, and the bounds survive. If $A$ has it, $\Delta S$ jumps downward. The jump acts as a negative contribution to $\Delta C_P$ concentrated at one temperature, and the bounds may fail although $\Delta C_P$ is positive on either side.

\section{Hafnia as an example, and a pair that crosses twice}

As before, $\Delta X=X_B-X_A$ per formula unit at constant pressure, and the subscript 0 marks the limit $T\to0$. The relations needed are $\Delta G'=-\Delta S$ and $\Delta G''=-\Delta C_P/T$ from \eqref{eq:curv}, and the integrated form \eqref{eq:kirchhoff}. For $\Delta C_P>0$ there is at most one crossing if $\Delta S_0=0$, and there are two if the conditions \eqref{eq:two} hold. Energies are given in meV per formula unit (f.u.) and entropies in units of $k_B=0.086173$ meV/K, since Hartree units would hide the thermal scale.

\subsection{A model of the two polymorphs}

Let $A$ be monoclinic and $B$ tetragonal HfO$_2$. A formula unit has three atoms and so nine vibrational modes. Three are described by the Debye form \eqref{eq:debye} and six by a single Einstein temperature $\theta_{\rm E}$:
\begin{equation}
C_V=C_{\rm D}+6k_B\,c(\theta_{\rm E}/T).
\label{eq:cv}
\end{equation}
To pass from constant volume to constant pressure, regard $S$ as a function of $T$ and $V$ and differentiate along a line of constant pressure:
\begin{equation}
C_P=C_V+T\left(\frac{\partial S}{\partial V}\right)_T
\left(\frac{\partial V}{\partial T}\right)_P .
\label{eq:cpcv}
\end{equation}
Assume that every mode temperature scales as $\theta_i\propto V^{-\gamma}$, with one Grüneisen parameter $\gamma$. The vibrational entropy is a sum of functions $s(\theta_i/T)$, so that
\begin{equation}
T\left(\frac{\partial S}{\partial T}\right)_V
=-\sum_i\frac{\theta_i}{T}s'(\theta_i/T)=C_V,
\qquad
\left(\frac{\partial S}{\partial V}\right)_T
=-\frac{\gamma}{V}\sum_i\frac{\theta_i}{T}s'(\theta_i/T)
=\frac{\gamma C_V}{V}.
\label{eq:grun}
\end{equation}
The Maxwell relation $(\partial S/\partial V)_T=(\partial P/\partial T)_V$ and the identity
$(\partial P/\partial T)_V=(B_T/V)(\partial V/\partial T)_P$, in which $B_T$ is the isothermal bulk modulus, give $(\partial V/\partial T)_P=\gamma C_V/B_T$. Inserting this and \eqref{eq:grun} in \eqref{eq:cpcv},
\begin{equation}
C_P=C_V+\frac{\gamma^2C_V^2T}{B_TV}.
\label{eq:model}
\end{equation}
The model keeps $B_T$, $V$ and the mode temperatures at fixed values. It thereby leaves out the change of $C_V$ with volume. Since the volume change is itself proportional to $1/B_T$, this omitted part is of the same order in $1/B_T$ as the term kept; it becomes small beside that term only at high temperature, where $C_V$ levels off.

The inputs are rough round values in the regime of hafnia:
\begin{center}
\begin{tabular}{lcc}
 & $A$ & $B$\\
$\theta_{\rm D}$ (K) & 300 & 285\\
$\theta_{\rm E}$ (K) & 550 & 515\\
$\gamma$ & 1.0 & 1.5\\
$V$ (nm$^3$/f.u.) & 0.0345 & 0.0330
\end{tabular}
\end{center}
Both phases have $B_T=200$ GPa, and $\Delta H_0=120$ meV/f.u. includes the zero-point energy. There is no residual entropy, so $\Delta S_0=0$.

The bounds on the number of crossings are now proved, and a model of monoclinic and tetragonal hafnia has been set up with its inputs. It remains to find the sign of $\Delta C_P$ in this model and locate the crossing, to show a hypothetical pair that crosses twice, and to test the bounds and the robustness of the hafnia result.
